Matching nine hydrogen orbitals to metal s, p and d in ReH₉²⁻

**1. Why counting to nine is not enough**

The dianion ReH₉²⁻ has nine hydrogen atoms around one rhenium atom. The metal has nine valence orbitals: one s, three p and five d. It is tempting to pair them off and conclude that there are nine bonding levels for the 18 valence electrons.

The conclusion does not follow from the numbers. Put the nine hydrogens on a flat, evenly spaced ring around the metal. All of them then lie at z = 0, where p_z, d_xz and d_yz vanish. On the ring s and d_z² are both constant, so they couple to the same hydrogen combination. At most five independent couplings remain, and four hydrogen combinations stay unbound. Nine orbitals have met nine orbitals, and the bonding count is wrong.

What must be shown is that in the actual shape, a tricapped trigonal prism, the hydrogen orbitals have the same symmetries as the metal orbitals. Equal symmetry permits coupling but does not fix its strength, so the coupling must be shown to be nonzero as well.

**2. Geometry and conventions**

Put the metal at the origin and the threefold axis along z. Let φ_k = 0°, 120°, 240° for k = 0, 1, 2, and write s = sin θ, c = cos θ with 0 < θ < 90°. The directions from the metal to the hydrogens are

upper prism atoms T_k: (s cos φ_k, s sin φ_k, c)

lower prism atoms B_k: (s cos φ_k, s sin φ_k, −c)

caps K_k: (−cos φ_k, −sin φ_k, 0).

The caps have azimuths 180°, 300° and 60°, so each sits over a rectangular face of the prism.

The point group D3h has twelve operations in six classes, taken here in the order

E, 2C3, 3C2, σh, 2S3, 3σv.

One C2 axis is the x axis, and one σv plane is the xz plane. An operation g acts on a function by (gf)(r) = f(g⁻¹r). The character χ(g) is the trace of the matrix by which g acts on a set of functions.

**3. Characters of the hydrogen orbitals**

A 1s orbital is a sphere without a sign change, so an operation merely moves it from one atom to another. An atom that stays in place adds 1 to the trace; an atom that moves adds 0. The character is the number of atoms left in place.

- E leaves all nine. C3 and S3 leave none, because no atom is on the z axis.
- C2 about x sends (x, y, z) to (x, −y, −z). It exchanges T_0 with B_0 and moves the other prism atoms. The cap K_0, on the negative x axis, stays.
- σh exchanges the two triangles and leaves the three caps.
- σv sends y to −y. It leaves T_0, B_0 and K_0.

Hence

χ(prism) = (6, 0, 0, 0, 0, 2)

χ(caps) = (3, 0, 1, 3, 0, 1)

χ(all H) = (9, 0, 1, 3, 0, 3).

**4. Characters of the metal orbitals**

The s orbital is unchanged by every operation, so its character is 1 throughout. The p orbitals transform as x, y, z, and their character is the trace of the 3×3 matrix of g. For C3 it is 2cos 120° + 1 = 0, and for S3 it is 2cos 120° − 1 = −2. With the remaining classes,

χ(p) = (3, 0, −1, 1, −2, 1).

For d, start from the six products x², y², z², xy, xz, yz. If g has eigenvalues λ₁, λ₂, λ₃ on x, y, z, its eigenvalues on the products are λ_iλ_j with i ≤ j. Their sum is

½[(Σλ_i)² + Σλ_i²] = ½[χ_p(g)² + χ_p(g²)].

One combination of the six, x² + y² + z², is unchanged by g and is not a d function. Removing it gives

χ_d(g) = ½[χ_p(g)² + χ_p(g²)] − 1.

The squares of C2, σh and σv are the identity, and the squares of C3 and S3 are threefold rotations. Therefore

E: ½(9 + 3) − 1 = 5

C3: ½(0 + 0) − 1 = −1

C2, σh, σv: ½(1 + 3) − 1 = 1

S3: ½(4 + 0) − 1 = 1.

Adding the three shells class by class,

χ(s) = (1, 1, 1, 1, 1, 1)

χ(d) = (5, −1, 1, 1, 1, 1)

χ(s + p + d) = (9, 0, 1, 3, 0, 3).

This is the hydrogen character. Over the real or complex numbers, two representations of a finite group with equal characters are equivalent, so the symmetry statement is established.

**5. Naming the representations**

The irreducible characters of D3h, in the same class order, are

A1': (1, 1, 1, 1, 1, 1)

A2': (1, 1, −1, 1, 1, −1)

E': (2, −1, 0, 2, −1, 0)

A1'': (1, 1, 1, −1, −1, −1)

A2'': (1, 1, −1, −1, −1, 1)

E'': (2, −1, 0, −2, 1, 0).

The number of times Γ occurs is n_Γ = (1/12) Σ χ_Γ(g)χ(g), summed over all twelve operations. Multiplying the total character by the class sizes gives (9, 0, 3, 3, 0, 9), so

A1': (9 + 3 + 3 + 9)/12 = 2

A2': (9 − 3 + 3 − 9)/12 = 0

E': (18 + 6)/12 = 2

A1'': (9 + 3 − 3 − 9)/12 = 0

A2'': (9 − 3 − 3 + 9)/12 = 1

E'': (18 − 6)/12 = 1.

Each E is two-dimensional, and the dimensions add to 2 + 4 + 1 + 2 = 9. Thus

nine H 1s = s + p + d = 2A1' + 2E' + A2'' + E''.

The same sum for the separate sets gives

prism = A1' + E' + A2'' + E'', caps = A1' + E'

s = A1', p = E' + A2'', d = A1' + E' + E''.

The E' pairs are (p_x, p_y) and (d_x²−y², d_xy). The E'' pair is (d_xz, d_yz), p_z is A2'', and d_z² is A1'.

**6. How strongly one hydrogen couples**

Use angular functions scaled so that the member symmetric about z equals 1 on the +z axis. For a unit vector (x, y, z),

C_s = 1; C_px = x, C_py = y, C_pz = z

C_z² = (3z² − 1)/2, C_xz = √3 xz, C_yz = √3 yz

C_x²−y² = (√3/2)(x² − y²), C_xy = √3 xy.

Let a hydrogen lie in direction n, and choose rotated axes with z' along n. A function C_a of shell l is a combination of the rotated functions of that shell,

C_a(r̂) = Σ_b M_ab C_b(r̂').

At r̂ = n the rotated direction is +z', where the axial function is 1 and the others vanish. The axial coefficient is therefore C_a(n). The non-axial functions vary as the cosine or sine of a nonzero multiple of the azimuth about n, and their overlap with a 1s orbital centred on that axis integrates to zero. What remains is

overlap = S_l(R) C_a(n),

where S_l(R) is the overlap when the atom is on the +z axis at distance R. The model takes the coupling energy in the same form, V_l C_a(n). This assumes that the coupling depends on the metal and that one hydrogen, with the other atoms ignored.

**7. The coupling blocks**

Take equal Re–H distances first. Group the hydrogens into normalized symmetry combinations, using Σcos²φ_k = 3/2. Only orbitals of the same representation and partner couple.

A1'. The combinations are (1/√6)Σ(T_k + B_k) and (1/√3)ΣK_k. Their couplings, in units of V_l, are

s: √6, √3

d_z²: √6(3c² − 1)/2, −√3/2.

The determinant is

√6(−√3/2) − √3·√6(3c² − 1)/2 = −(3√2/2)(1 + 3c² − 1) = −(9√2/2)c².

A2''. The combination (1/√6)Σ(T_k − B_k) couples to p_z with 6c/√6 = √6 c.

E''. The combination (1/√3)Σcos φ_k(T_k − B_k) couples to d_xz with

(1/√3)·2·(3/2)·√3 sc = 3sc.

Its partner, with sin φ_k, couples equally to d_yz.

E'. The combinations are (1/√3)Σcos φ_k(T_k + B_k) and √(2/3)Σcos φ_k K_k. For p_x the couplings are

√3 s, −√(2/3)(3/2) = −√6/2.

The minus sign arises because a cap lies opposite the prism edge of the same k. For d_x²−y² we need cos 2φ_k. Since 3φ_k is a multiple of 360°, cos 2φ_k = cos φ_k. Adding 180° to φ_k does not change cos 2φ, so the caps have the same sign as the prism atoms:

(3/2)s², 3√2/4.

The determinant is

√3 s·3√2/4 + (√6/2)(3/2)s² = (3√6/4)s(1 + s).

The two terms add because p changes sign between prism and cap while d does not. The partner block has the same determinant up to sign.

Let C be the 9×9 matrix of the values C_a(n_i). Passing to normalized combinations does not change |det C|, so

|det C| = (9√2/2)c² · √6 c · (3sc)² · [(3√6/4)s(1 + s)]²

= 9√3 · 9 · (27/8) · c⁵s⁴(1 + s)²

= (2187√3/8) c⁵s⁴(1 + s)².

This is nonzero for 0 < θ < 90°. Including the strengths multiplies it by |V_s V_p³ V_d⁵|. If none of these is zero, no hydrogen combination is left without a metal partner. At θ → 0 the atoms of each triangle merge, and at θ → 90° the two triangles merge; the determinant vanishes in both limits.

The matrix C also proves the symmetry statement without a character table. Let P and D be the matrices of g on the hydrogen and metal orbitals. If g moves atom i to atom j, then g⁻¹n_j = n_i. Evaluating gC_a at n_j in two ways gives PC = CD. As C is invertible, P = CDC⁻¹, which is equivalence.

**8. Where the match weakens or fails**

Edge caps. Turn the caps by 180° so that each lies over a vertical prism edge. C2 and σv still leave one cap in place each, so the representations do not change. The p_x coupling of the caps changes sign, however, and 1 + s becomes 1 − s. At θ = 45° and equal bond lengths, |det C| falls from 60.98 to 1.80. Symmetry alone does not see this difference.

Flat ring. For the ring of section 1, examined within D3h, the character is (9, 0, 1, 9, 0, 1). It reduces to 2A1' + A2' + 3E'. The metal has no A2' orbital and two E' pairs, so three hydrogen combinations are unmatched by symmetry. The fourth is an A1' combination, lost because s and d_z² are both constant on the ring.

Unequal distances. Let the strengths be v_l for the prism and w_l for the caps, nonzero and of the same sign for each l. The A2'' and E'' couplings stay nonzero. The other determinants become

A1': −(3√2/2)[v_s w_d + w_s v_d(3c² − 1)]

E': (3√6/4)s[v_p w_d + w_p v_d s].

The two terms in the E' bracket have the same sign, so they cannot cancel. In A1' the same holds if 3c² ≥ 1, which means θ ≤ 54.7°. At a larger angle an accidental zero is possible. With v_d = w_d and θ = 65° it occurs at v_s/w_s = 1 − 3c² = 0.464. The representations still match there, but one hydrogen combination is uncoupled.

**9. Nine levels for eighteen electrons**

Measure energies from the H 1s level, treat the orbitals as orthogonal, and neglect coupling between hydrogens. With metal amplitudes m and hydrogen amplitudes h, the energy form is

Q = mᵀMm + 2hᵀBm,

where M holds the metal energies and B the couplings. Suppose B is invertible. A level at zero would require Bm = 0 and Mm + Bᵀh = 0. The first gives m = 0, and the second then gives h = 0. There is no such level.

Let p levels be positive and q negative, with p + q = 18. On the space spanned by the positive levels, Q > 0 for every nonzero vector. On the nine-dimensional hydrogen space, where m = 0, Q vanishes. The two spaces share no nonzero vector, so p + 9 ≤ 18. The same argument gives q ≤ 9. Therefore p = q = 9.

Within this model there are nine levels below the H 1s energy and nine above it, whatever the metal energies. Rhenium brings 7 valence electrons, the hydrogens 9 and the charge 2. These 18 electrons fill the nine lower levels.

**10. Worked example**

Take R = 0.17 nm and θ = 45°, so s = c = 0.7071. Place metal s, p and d at 4, 8 and 1 eV above H 1s, with V_s = V_p = −3 eV and V_d = −2.5 eV. These are round model values.

When one metal orbital of energy e couples to one hydrogen combination with strength b, the two levels solve E(E − e) = b²:

E = e/2 ± √(e²/4 + b²).

For A2'', b = −3 × 1.732 = −5.196 eV, and the lower level is 4 − √(16 + 27) = −2.56 eV. For E'', b = −2.5 × 1.5 = −3.75 eV, and the lower level is 0.5 − √(0.25 + 14.06) = −3.28 eV.

The A1' block also separates at this angle. Its two rows are (√6, √3) and (√6/4, −√3/2), with scalar product 6/4 − 3/2 = 0. Thus s and d_z² couple to different, orthogonal hydrogen combinations. The row lengths are 3 and 1.061, which gives

s: 2 ± √(4 + 81) = −7.22 and 11.22 eV

d_z²: 0.5 ± √(0.25 + 7.03) = −2.20 and 3.20 eV.

The E' block mixes p and d, and numerical diagonalization gives −2.99, −2.33, 3.76 and 10.56 eV, each twice. The occupied levels are therefore

−7.22 (A1'), −3.28 (E'', twice), −2.99 (E', twice), −2.56 (A2''), −2.33 (E', twice), −2.20 (A1') eV.

At this angle the ninth and tenth levels are the two d_z² levels, separated by 5.4 eV. The order is sensitive to θ: at 43° the ninth level is already an E' level, at −2.17 eV. Their separation is 2√(e²/4 + b²), and both terms are small here: e = 1 eV is the lowest metal energy, and |b| = 2.5 × 1.061 = 2.65 eV combines the smallest coupling factor (singular value of C) with the smallest |V_l|.

**11. What the model leaves out**

Coupling between hydrogens is not small. The nearest pair is a prism atom and a cap, 0.193 nm apart. Their 1s overlap, from e^(−x)(1 + x + x²/3) with x the distance in Bohr radii, is 0.236. Taking the coupling as −10 eV times the overlap gives −2.4 eV, comparable with V_d. The proof of section 9 no longer applies, since Q does not vanish on the hydrogen space. Diagonalization with these couplings still finds nine levels below H 1s, and the gap rises from 5.4 to 6.1 eV. The margin is thin, however: the ninth level lies only 0.54 eV below H 1s. This margin depends on the angle: with the same bond length and couplings it is 0.05 eV at θ = 50°, and at 55° only eight levels lie below H 1s. With H–H couplings twice as strong it rises above H 1s, leaving eight below, although the gap between the ninth and tenth levels stays open at 6.6 eV.

Distortion lowers the symmetry, and the representation labels then lose their strict meaning. The invertibility of C is less fragile. In 200 random distortions, with an rms displacement of 0.01 nm in each hydrogen coordinate and the strengths V_l held fixed, the smallest coupling factor (singular value of C) fell no lower than about 0.90; in samples of 20 000 the typical value is 1.02, but about one case in a hundred lies below 0.90 and the lowest values are 0.7 to 0.8, so 0.90 is not a lower bound. The value is 1.06 in the undistorted shape.

Spin–orbit coupling ξ l·s shifts a level by at most the largest magnitude of ξ l·s, which is ξ(l + 1)/2 in a shell l > 0. With rough strengths of 1 eV for p and 0.3 eV for d, the larger bound is 1 eV. Two levels can then approach by at most 2 eV, which does not close the 5.4 eV gap.

**12. The real anion**

In its salts ReH₉²⁻ has Re–H distances of roughly 0.17 nm and a shape close to the one used here, so the geometry of the example is typical. The orbital energies and couplings are only rough in scale. A crystal site need not have full D3h symmetry, and prism and cap distances need not be equal; near θ = 45° the condition of section 8 still protects the match. Of the omissions sized above, H–H coupling is the one whose effect on the gap was computed, a change of 0.7 eV. The overlap between orbitals was also neglected, and its effect on the gap was not computed. The gap is a difference of model levels, not a predicted absorption energy. Nor does the orbital match show that the anion is stable against losing H₂, which depends on total energies and barriers outside this model.
